# Lieb–Schultz–Mattis twist and the plateau rule

## Setting and statement

Model: a ring of $L$ cells, $x=1,\dots,L$, each with two $S=1$ spins, as for Ni$^{2+}$ ions treated as spins 1. Spin operators are dimensionless, and $h$ is the Zeeman energy per unit of $S^z$:

$$H=\sum_{x}\left[J\,\mathbf S_{x,1}\cdot\mathbf S_{x,2}+J'\,\mathbf S_{x,2}\cdot\mathbf S_{x+1,1}\right]+D\sum_{x,a}(S^z_{x,a})^2-h\,S^z_{\rm tot}.$$

Here $J>0$ and $J'\ge 0$.

Two symmetries matter:

- rotation about $z$, so $M=S^z_{\rm tot}$ is conserved;
- translation $T$ by one cell, $T\mathbf S_{x,a}T^{-1}=\mathbf S_{x+1,a}$.

For $n$ spins per cell let $m=M/(nL)$ be the magnetisation per spin, with saturation at $m=S$. Define

$$\nu=n(S-m).$$

"Gapped" means that the gap stays above some $\Delta>0$ as $L\to\infty$ at fixed $m$.

**Rule.** A unique gapped ground state needs $\nu\in\mathbb Z$. If $\nu=p/q$ in lowest terms, a gapped plateau has at least $q$ ground states, counted up to splittings that vanish as $L\to\infty$.

For $S=1$:

| chain | $n$ | $m$ | $\nu$ | least degeneracy |
|---|---|---|---|---|
| alternating | 2 | 0 | 2 | 1 |
| alternating | 2 | 1/4 | 3/2 | 2 |
| alternating | 2 | 1/2 | 1 | 1 |
| uniform | 1 | 1/2 | 1/2 | 2 |

The half-saturation plateau can therefore have a unique ground state in the alternating chain. In the uniform chain it cannot.

## Derivation 1: the twist

**Operator.** Put $\theta=2\pi/L$ and rotate all spins of cell $x$ by the same angle:

$$U=\exp\Big(i\theta\sum_{x=1}^{L}x\,S^z_x\Big),\qquad S^z_x=\sum_a S^z_{x,a}.$$

$U$ commutes with $M$, so the Zeeman energy does not change. The $D$ term, the $S^zS^z$ couplings and all bonds inside a cell are unchanged too.

**Energy.** Take the bond from cell $x$ to cell $x+1$. Write $\mathbf S$ for its left spin and $\mathbf S'$ for its right spin, and define

$$B_x=S^xS'^x+S^yS'^y,\qquad C_x=S^xS'^y-S^yS'^x.$$

From $U^\dagger S^+S'^-U=e^{i\theta}S^+S'^-$ and its conjugate,

$$U^\dagger B_xU=\cos\theta\,B_x+\sin\theta\,C_x .$$

The bond closing the ring has angle difference $\theta(1-L)=\theta-2\pi$. This gives the same phase $e^{i\theta}$, so the formula holds there as well.

Let $|0\rangle$ be a ground state with energy $E_0$. Let $\delta_\pm$ be the energies of $U|0\rangle$ and $U^\dagger|0\rangle$ above $E_0$. The $C_x$ terms cancel in the sum:

$$\delta_++\delta_-=-2(1-\cos\theta)\,J'\sum_x\langle B_x\rangle .$$

For two spins 1, the eigenvalues of $B_x$ lie between $-\sqrt2$ and $\sqrt2$. Both $\delta_\pm$ are non-negative because $E_0$ is the lowest energy, so each is at most their sum:

$$0\le\delta_\pm\le 2\sqrt2\,J'L(1-\cos\theta)\le\frac{4\sqrt2\,\pi^2J'}{L}.$$

The last step uses $1-\cos\theta\le\theta^2/2$. The twist costs $O(J'/L)$.

**Momentum.** Translate $U$ and relabel the cells:

$$TUT^{-1}=\exp\Big(i\theta\sum_{x=1}^{L}x\,S^z_{x+1}\Big)=U\,e^{-i\theta M}\,e^{2\pi iS^z_1}.$$

The last factor arises because cell 1 receives weight $L$, where the shifted pattern $x-1$ would give it $0$. Each $S^z_{x,a}$ differs from $S$ by an integer, so $e^{2\pi iS^z_1}=e^{2\pi inS}$. With $M=nLm$,

$$TUT^{-1}=U\,e^{2\pi i\,n(S-m)}=U\,e^{2\pi i\nu}.$$

If $T|0\rangle=e^{iP}|0\rangle$, then $U|0\rangle$ has momentum $P+2\pi\nu$.

**Conclusion for a unique state.** Suppose $|0\rangle$ is unique, hence an eigenstate of $T$, and let $\nu\notin\mathbb Z$.

- $U|0\rangle$ has another eigenvalue of $T$, so it is orthogonal to $|0\rangle$.
- A gap would force its energy to be at least $E_0+\Delta$.
- This contradicts the bound once $L>4\sqrt2\,\pi^2J'/\Delta$.

Hence $\nu\in\mathbb Z$.

**Degeneracy.** Let $\nu=p/q$. Choose $|0\rangle$ in the ground level as a joint eigenstate of $T$ and $M$. The states $U^k|0\rangle$, $k=0,\dots,q-1$, have momenta $P+2\pi kp/q$. These are distinct modulo $2\pi$, so the states are mutually orthogonal.

Replacing $\theta$ by $k\theta$ in the energy estimate multiplies the final bound by $k^2$. Each of the $q$ momentum sectors therefore holds an eigenstate no higher than $E_0+4\sqrt2\,\pi^2k^2J'/L$. A gap can lie only above at least $q$ such states.

## Derivation 2: counting spin with a transfer map

This route uses neither a twist along the ring nor an energy estimate. It starts from the form of the ground state on the infinite chain.

**Form of the state.** Let $|\sigma\rangle$ be an orthonormal basis of one cell with $S^z_x|\sigma\rangle=s_\sigma|\sigma\rangle$. Assume a translation-invariant matrix product state with finite matrices $A^\sigma$, the same in every cell, normalised as

$$\sum_\sigma A^\sigma A^{\sigma\dagger}=1,\qquad \sum_\sigma A^{\sigma\dagger}\Lambda A^\sigma=\Lambda,\qquad \Lambda>0,\quad \mathrm{tr}\,\Lambda=1.$$

Assume also that it is injective: the map $\mathcal E_0(X)=\sum_\sigma A^\sigma XA^{\sigma\dagger}$ has the simple eigenvalue 1, and its other eigenvalues have modulus below 1.

**Symmetry.** Let the state be invariant under rotations about $z$. Then $A^\sigma$ and $e^{i\alpha s_\sigma}A^\sigma$ generate the same state for every angle $\alpha$. By the fundamental theorem of matrix product states, two injective tensors in this normalisation that generate the same state differ by a phase and a unitary change of basis:

$$e^{i\alpha s_\sigma}A^\sigma=e^{i\varphi(\alpha)}\,V_\alpha A^\sigma V_\alpha^\dagger .$$

**Counting map.** Define

$$\mathcal E_\alpha(X)=\sum_\sigma e^{i\alpha s_\sigma}A^\sigma XA^{\sigma\dagger}=e^{i\varphi(\alpha)}\,V_\alpha\,\mathcal E_0(V_\alpha^\dagger X).$$

Substituting $Y=V_\alpha^\dagger X$ shows that the spectrum of $\mathcal E_\alpha$ is that of $\mathcal E_0$ times $e^{i\varphi(\alpha)}$. So $\mathcal E_\alpha$ has one eigenvalue of modulus 1, namely $\lambda(\alpha)=e^{i\varphi(\alpha)}$.

**Its form.**

1. Two successive rotations give $\lambda(\alpha+\beta)=\lambda(\alpha)\lambda(\beta)$, because the eigenvalue of modulus 1 is unique.
2. $\lambda$ is continuous, being a simple eigenvalue of a continuous family. Hence $\lambda(\alpha)=e^{i\kappa\alpha}$ with real $\kappa$.
3. First-order perturbation theory at $\alpha=0$, with right eigenvector $1$ and left eigenvector $\Lambda$, gives

$$\kappa=\sum_\sigma s_\sigma\,\mathrm{tr}(\Lambda A^\sigma A^{\sigma\dagger})=\langle S^z_x\rangle=nm .$$

**Closing the circle.** At $\alpha=2\pi$ all phases coincide, $e^{2\pi is_\sigma}=e^{2\pi inS}$, so $\mathcal E_{2\pi}=e^{2\pi inS}\mathcal E_0$. Its eigenvalue of modulus 1 is $e^{2\pi inS}$. Step 3 gives $e^{2\pi inm}$ for the same eigenvalue. Therefore

$$e^{2\pi i\,n(S-m)}=1,\qquad \nu\in\mathbb Z .$$

**Degeneracy.** Let $\nu=p/q$ with $q>1$. No ground state of this form can then have the period of one cell. Take one with smallest period $r$ cells, injective once $r$ cells are grouped, and let $m$ be its average over the period. The rule for the grouped cell, with $nr$ spins, reads $r\nu\in\mathbb Z$, so $q$ divides $r$.

The $r$ translates are distinct and have equal energy, since $T$ commutes with $H$. Overlaps of distinct injective states vanish as the ring grows, so the translates become linearly independent. The degeneracy is at least $r\ge q$.

**Example with bond dimension 2.** Use three cell states with $s=2,1,0$, and $0<r_1<1$:

$$A^{2}=\sqrt{1-r_1}\begin{pmatrix}0&1\\0&0\end{pmatrix},\quad A^{1}=\sqrt{r_1}\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad A^{0}=\sqrt{1-r_1}\begin{pmatrix}0&0\\1&0\end{pmatrix}.$$

Here $\Lambda=\tfrac12\cdot 1$, and the eigenvalues of $\mathcal E_\alpha$ are $e^{i\alpha}$, $(2r_1-1)e^{i\alpha}$ and twice $-r_1e^{i\alpha}$. The first has modulus 1, so $nm=1$. With $n=2$ this is $m=1/2$ and $\nu=1$, although $S^z_x$ fluctuates from cell to cell.

## The half plateau in the dimer limit

Set $J'=D=0$. Each cell is a dimer of total spin 0, 1 or 2 with exchange energy $-2J$, $-J$ or $J$. In a field the lowest levels of the three multiplets are

$$-2J,\qquad -J-h,\qquad J-2h .$$

The middle one is the ground level for $J<h<2J$. Every cell then has $S^z_x=1$, so $m=1/2$. The state is unique, with gap $\min(h-J,\,2J-h)$.

The twist agrees: $U$ multiplies this product state by $e^{i\theta L(L+1)/2}=e^{i\pi(L+1)}$. It returns the same state, as $\nu=1$ permits, and no low excitation follows.

Take an assumed exchange $J=$ 2 meV and an assumed $g$ factor of 2.2, with $h=g\mu_BB$. The model plateau runs from 15.7 T to 31.4 T, and its largest gap, at $h=3J/2$, is 1.00 meV.

Now let $J'=J$, with the same assumed $J$. One spin forms a cell, all bonds join cells, and $\nu=1/2$ at $m=1/2$. On a ring of 1000 spins the twist yields an orthogonal state at most 0.112 meV above the ground state. This bound falls as $1/L$, so a unique gapped half plateau is excluded.

Integer $\nu$ is necessary but does not by itself produce a gap: for $J=J'=D=h=0$ all states are degenerate, whatever $\nu$ is.

## What each route assumes

**Both routes:** conserved $S^z_{\rm tot}$, translation symmetry by one cell, and a fixed magnetisation $m$. Neither uses inversion or time reversal.

**Twist:**

- a ring with nearest-neighbour exchange of bounded strength, as in $H$;
- ring lengths for which $M=nLm$ is an allowed value;
- a gap to all other states, including those with the same $M$. The twisted state keeps $M$, so the argument does not bound the cost of changing $M$.

It assumes nothing about the form of the ground state.

**Transfer map:**

- an infinite chain whose ground state is an injective matrix product state with finite matrices, after grouping cells if needed;
- invariance of that state under rotations about $z$;
- the fundamental theorem for such states.

It needs no bound on the couplings. The Hamiltonian enters through its translation symmetry, which gives the translates equal energy. The gap is replaced by the assumed form of the state.